# The Cini–Sawatzky Auger line shape of a filled band

## Result and conventions

A core hole on site 0 of a solid is filled by an Auger process that removes two electrons from a completely filled valence band. Let $\omega$ be the energy of the two-hole final state above the ground state. If the two holes repel each other with energy $U$ when both are on site 0, the line shape is

$$D(\omega)=-\frac1\pi\,\mathrm{Im}\,G(\omega+i0),\qquad G(z)=\frac{G_0(z)}{1-U\,G_0(z)},$$

$$G_0(z)=\iint\frac{\rho(e_1)\,\rho(e_2)}{z-e_1-e_2}\,de_1\,de_2 .$$

Here $\rho(e)$ is the local one-hole spectrum of site 0 for one spin, normalized to 1. Hole energies $e$ are binding energies, so a deeper hole has a larger $e$. At $U=0$ the line shape is Lander's self-convolution of $\rho$.

The valence band has one non-degenerate orbital per site. The formula is exact for this model when $U$ acts on the emitting site alone. Repulsion on every site is treated near the end, where the formula becomes an approximation.

Before the decay the energy is $E_F+B_c$, where $E_F$ is the ground-state energy with the band filled and $B_c$ is the core binding energy. Afterwards it is $E_F+\omega+K$, where $K$ is the kinetic energy of the Auger electron, measured from the same zero as $B_c$ and the hole energies. Hence

$$K=B_c-\omega .$$

The outgoing electron is assumed not to interact with the holes. With a constant matrix element $M$ and a constant density $g$ of outgoing states, the golden rule gives the rate per unit energy

$$w(K)=\frac{2\pi}{\hbar}|M|^2 g\,D(B_c-K),\qquad D(\omega)=\langle\psi|\,\delta(\omega-H+E_F)\,|\psi\rangle,$$

with $|\psi\rangle=c_{0\downarrow}c_{0\uparrow}|F\rangle$ and $|F\rangle$ the filled band. The lifetime width of the core hole is left out.

The core hole attracts valence electrons before the decay, but it cannot distort $|F\rangle$. With every valence orbital occupied there is one valence state, so any number-conserving valence operator multiplies it by a number. The attraction therefore enters through $B_c$ alone. Empty bands, which could screen the core hole, are outside the model.

## First case: two independent holes

Take $U=0$ and $H=\sum_{ij\sigma}t_{ij}c^\dagger_{i\sigma}c_{j\sigma}$, with $t_{ij}$ real and symmetric. Define hole operators $h_{i\sigma}=c^\dagger_{i\sigma}$. The anticommutator $c^\dagger_i c_j=\delta_{ij}-c_jc^\dagger_i$ gives, for each spin,

$$\sum_{ij}t_{ij}c_i^\dagger c_j=\sum_i t_{ii}-\sum_{ij}t_{ij}h_j^\dagger h_i .$$

The filled band is the vacuum of holes, and one hole moves with the matrix $\varepsilon_{ij}=-t_{ij}$. Let $\varepsilon$ have eigenvalues $e_m$ and eigenvectors $\phi_m$. Then

$$\rho(e)=\sum_m|\phi_m(0)|^2\,\delta(e-e_m).$$

Holes of opposite spin are distinguishable, so their states $|ij\rangle=h^\dagger_{j\downarrow}h^\dagger_{i\uparrow}|F\rangle$ span a product space with Hamiltonian $H_0=\varepsilon\otimes1+1\otimes\varepsilon$. The Auger process creates $|00\rangle$, up to a sign that drops out of $D$. Inserting the product eigenstates gives

$$G_0(z)=\langle00|\frac1{z-H_0}|00\rangle=\sum_{mn}\frac{|\phi_m(0)|^2|\phi_n(0)|^2}{z-e_m-e_n},$$

which is the double integral stated above. Since $-\mathrm{Im}\,(x+i0)^{-1}/\pi=\delta(x)$,

$$D_0(\omega)=\iint\rho(e_1)\rho(e_2)\,\delta(\omega-e_1-e_2)\,de_1de_2=\int\rho(e)\,\rho(\omega-e)\,de .$$

**Limit: a band of zero width.** With $\rho(e)=\delta(e-e_0)$ the line is $\delta(\omega-2e_0)$, the cost of two independent holes. A band of width $W$ gives a line of total width $2W$.

## Second case: repulsion on the emitting site

Now add $U n_{0\uparrow}n_{0\downarrow}$. With $n_{0\sigma}=1-n^h_{0\sigma}$,

$$U n_{0\uparrow}n_{0\downarrow}=U-U\left(n^h_{0\uparrow}+n^h_{0\downarrow}\right)+U n^h_{0\uparrow}n^h_{0\downarrow}.$$

The constant belongs to $E_F$. The linear terms change the one-hole matrix to

$$\varepsilon_{ij}=-t_{ij}-U\delta_{i0}\delta_{j0}.$$

This is the Hartree shift: an electron on site 0 is repelled by the filled orbital of the other spin, so it is easier to remove by $U$. The last term is the repulsion of two holes and has a positive sign.

A single hole never feels the last term. Its spectrum is therefore still a one-body spectrum, but one of the shifted matrix. The $\rho$ in the formula is this true one-hole spectrum, the one that removal of one valence electron from site 0 would show.

**Limit: an isolated site.** Let the orbital energy be $t_{00}=\epsilon$. The energies with two, one and no electrons are $2\epsilon+U$, $\epsilon$ and $0$. One hole costs $e_0=-\epsilon-U$, and two holes cost $-2\epsilon-U=2e_0+U$. The shift and the repulsion thus have the right signs.

### Closing the equation

In the two-hole space

$$H_2=H_0+V,\qquad V=U|00\rangle\langle00| .$$

Write $R_0=(z-H_0)^{-1}$ and $R=(z-H_0-V)^{-1}$. Then $R_0^{-1}-R^{-1}=V$. Multiplying by $R_0$ from the left and by $R$ from the right gives

$$R-R_0=R_0VR .$$

The $00$ element of this identity is

$$G=G_0+G_0\,U\,G\quad\Longrightarrow\quad G=\frac{G_0}{1-UG_0}.$$

The equation closes because $V$ projects on the single state in which the holes are created and observed. Expanded in $U$, it is a sum over repeated encounters of the two holes on site 0.

**Limits.** For $U\to0$, $G\to G_0$ and Lander's result returns. For zero band width, $G_0=1/(z-2e_0)$ gives $G=1/(z-2e_0-U)$, in agreement with the isolated site.

The numerical check compares this formula with diagonalization in the full electron Fock space of a four-site cluster with $U=3$ eV. Over 37 energies from $-8$ to 10 eV, taken 0.3 eV above the real axis, the largest difference in $G$ is $6\times10^{-15}$ eV$^{-1}$, which is rounding error. If the levels without the Hartree shift are used, it is 2.0 eV$^{-1}$. If the band initially lacks two electrons, it is 0.13 eV$^{-1}$. In that last case the new holes interact with holes already present, and the initial state is itself correlated: the total weight of the line is $\langle n_{0\uparrow}n_{0\downarrow}\rangle=0.12$, while the formula gives $\langle n_{0\uparrow}\rangle\langle n_{0\downarrow}\rangle=0.23$. The reduction to a two-body problem is lost.

## Reading the line shape

On the real axis write $G_0(\omega+i0)=F(\omega)-i\pi D_0(\omega)$, with

$$F(\omega)=\mathrm P\!\int\frac{D_0(x)}{\omega-x}\,dx .$$

Multiply numerator and denominator of $G$ by $1-UG_0^*$. The numerator is $G_0-U|G_0|^2$, whose imaginary part is $\mathrm{Im}\,G_0=-\pi D_0$. The denominator is $|1-UF+i\pi UD_0|^2$. Therefore

$$D(\omega)=\frac{D_0(\omega)}{[1-UF(\omega)]^2+[\pi U D_0(\omega)]^2}.$$

### The split-off state

Above the upper edge $\omega_+$ of the two-hole continuum, $D_0=0$ and $G_0=F$ is real. A pole of $G$ lies where

$$1=U\,G_0(\omega_b).$$

In this region $G_0'(\omega)=-\int D_0(x)(\omega-x)^{-2}dx<0$, so $G_0$ falls steadily from $F(\omega_+)$ to zero. At fixed $\rho$ there is one solution in this region if $U>U_c$ and none if $U<U_c$, where

$$U_c=\frac1{F(\omega_+)} .$$

Near the pole $1-UG_0\simeq-UG_0'(\omega_b)(\omega-\omega_b)$, while the numerator is $G_0(\omega_b)=1/U$. The weight of the line is the residue

$$Z=-\frac1{U^2G_0'(\omega_b)} .$$

This counts poles above $\omega_+$ only. If $\rho$ has a gap, poles can also lie in gaps of $D_0$, even for $U<U_c$.

The threshold depends on the band edge. If $\rho$ vanishes as the square root of the distance from its edge, then at a distance $s$ below $\omega_+$

$$D_0\propto\int_0^s\sqrt{u(s-u)}\,du=\frac{\pi s^2}{8},$$

so $F(\omega_+)$ is finite and $U_c>0$. If $\rho$ diverges as an inverse square root, $D_0$ has a step at $\omega_+$, $F$ diverges logarithmically there, and any $U>0$ splits off a state.

**Limit: large $U$.** Let $e_0$ and $\sigma^2$ be the mean and variance of $\rho$, and put $x=\omega-2e_0$. The self-convolution has variance $2\sigma^2$. For a $\rho$ symmetric about $e_0$, $G_0\simeq1/x+2\sigma^2/x^3$. Solving $UG_0=1$ and inserting the solution in $Z$ gives, to leading order in $\sigma/U$,

$$\omega_b\simeq2e_0+U+\frac{2\sigma^2}{U},\qquad Z\simeq1-\frac{2\sigma^2}{U^2}.$$

The line becomes atomic-like: both holes stay on the emitting site with weight close to one. This limit holds $\rho$ fixed, so $t_{00}$ must be adjusted to offset the Hartree shift. If instead the $t_{ij}$ are fixed, with equal diagonal elements, then $\varepsilon_{00}=\varepsilon_{jj}-U$, and $|00\rangle$, at $2\varepsilon_{00}+U$, is degenerate with $|0j\rangle$ and $|j0\rangle$, at $\varepsilon_{00}+\varepsilon_{jj}$. At large $U$, $F(\omega_+)\simeq1/(2U)$, so $UF(\omega_+)\to1/2$, and no state splits off above the continuum. The line does not collapse to one state, since its variance stays $2\sigma^2$ with $\sigma^2=\sum_{j\ne0}t_{0j}^2$ (see the sum rules below), but its shape depends on the lattice. For the end of a chain with hopping $t$ it tends to a continuous band of width $4t$ around $2\varepsilon_{00}+U$. For a site inside the chain, two sharp poles in gaps of $D_0$, at $\pm4t/\sqrt3$ from that energy, each carry a weight of $1/3$ as $U\to\infty$.

### Sum rules

The moments of the complete line, including any split-off state, are $\mu_n=\langle00|H_2^n|00\rangle$. Thus $\mu_0=1$ and $\mu_1=2e_0+U$. Since $V|00\rangle=U|00\rangle$,

$$\mu_2=\|(H_0+U)|00\rangle\|^2=\langle H_0^2\rangle+2U\langle H_0\rangle+U^2,$$

where the averages are taken in $|00\rangle$. Subtracting $\mu_1^2=(\langle H_0\rangle+U)^2$ leaves

$$\mu_2-\mu_1^2=\langle H_0^2\rangle-\langle H_0\rangle^2=2\sigma^2 .$$

At fixed $\rho$, repulsion moves the centroid by $U$ and leaves the variance unchanged. A narrower peak must be balanced by weight far from it.

## Worked example

Take site 0 to be the end of a semi-infinite chain. The one-hole matrix has equal diagonal elements $e_0=3$ eV, Hartree shift included, and nearest-neighbour elements $t=1$ eV. This matrix, and with it $\rho$, is held fixed as $U$ is varied. Let $g$ be the one-hole Green function of the end site and $x=z-e_0$. The amplitudes on the first two sites obey $xa_0-ta_1=1$, with $a_0=g$. Without its end site the chain is the same chain, now driven by $ta_0$, so $a_1=g\,ta_0$. Hence

$$xg-t^2g^2=1,\qquad g=\frac{x-\sqrt{x^2-4t^2}}{2t^2},\qquad \rho(e)=\frac{\sqrt{4t^2-(e-e_0)^2}}{2\pi t^2},$$

with the root that decays as $1/x$. The one-hole band runs from 1 to 5 eV, the two-hole continuum from 2 to 10 eV, and $\sigma^2=t^2$. Let $B_c=100$ eV.

**$U=0$.** The maximum is at $\omega=6$ eV, or $K=94$ eV. Its height can be found by hand:

$$D_0(2e_0)=\int\rho^2de=\frac1{4\pi^2t^4}\int_{-2t}^{2t}(4t^2-y^2)\,dy=\frac{8}{3\pi^2t}=0.270\ \text{eV}^{-1}.$$

The full width at half maximum is 3.64 eV.

**$U=2$ eV.** At $\omega=9$ eV the computed values are $F=0.4610$ and $D_0=0.0347$ eV$^{-1}$. Then

$$D=\frac{0.0347}{(1-0.922)^2+(2\pi\times0.0347)^2}=\frac{0.0347}{0.0061+0.0475}=0.65\ \text{eV}^{-1},$$

nearly 19 times the Lander value at that energy. At 6 eV, where $F=0$ by symmetry, $D$ falls from 0.270 to 0.070 eV$^{-1}$. The maximum is now at $\omega=9.07$ eV, or $K=90.93$ eV, and its full width at half maximum is 0.92 eV. No state has split off, since $F(\omega_+)=0.3023$ eV$^{-1}$ gives

$$U_c=\frac1{0.3023}\ \text{eV}=3.31\ \text{eV}.$$

A sharp peak is therefore no proof of a bound pair. The peak has moved by 3.07 eV, more than $U$, while the centroid has moved by 2 eV as the sum rule requires. Reading $U$ from the peak shift would overestimate it by about half in this case.

**$U=6$ eV.** The pole is at $\omega_b=12.34$ eV, 2.34 eV above the continuum, with $Z=0.939$. The Auger line is at $K=87.66$ eV. The large-$U$ estimates are $6+6+2/6=12.33$ eV and $1-2/36=0.944$.

The remaining weight, 0.061, is a broad continuum with a maximum height of 0.013 eV$^{-1}$. Its mean energy follows from the centroid of 12 eV:

$$\frac{12-0.9390\times12.343}{0.0610}\ \text{eV}\approx6.7\ \text{eV}.$$

This weak part, near the middle of the Lander band, keeps the variance of the whole line at 2 eV$^2$.

The same two-hole problem on a chain of 30 sites, diagonalized directly and broadened by 0.4 eV, agrees with the formula within $4\times10^{-6}$ eV$^{-1}$ in $G$ for the three values of $U$.

## Third case: repulsion on every site

Let the lattice be periodic with $N$ sites, one per unit cell, and let $U$ act on each. The one-hole matrix shifts uniformly by $-U$, and $V=U\sum_j|jj\rangle\langle jj|$. A pair can now leave site 0 and meet again elsewhere. Define pair states of total momentum $Q$,

$$|Q\rangle=\frac1{\sqrt N}\sum_j e^{iQR_j}|jj\rangle,\qquad V=U\sum_Q|Q\rangle\langle Q| .$$

A product state of holes with momenta $k$ and $k'$ has overlap $N^{-1/2}$ in magnitude with $|Q\rangle$ if $k+k'=Q$ modulo a reciprocal lattice vector, and zero otherwise. Thus $R_0$ is diagonal in $Q$ among these states, with

$$G_Q^0(z)=\frac1N\sum_k\frac1{z-e_k-e_{Q-k}} .$$

The resolvent identity closes for each $Q$. Since $|00\rangle=N^{-1/2}\sum_Q|Q\rangle$,

$$G(z)=\frac1N\sum_Q\frac{G_Q^0(z)}{1-U\,G_Q^0(z)} .$$

The local formula replaces each $G_Q^0$ by its average over $Q$, which is $G_0$. The two agree at $U=0$, where both reduce to this average. They also agree at zero band width, where $G_Q^0$ does not depend on $Q$.

The moments show how good the replacement is. Compare the two models at the same one-hole matrix $\varepsilon$; this step needs no periodicity. The additional repulsion acts in $|jj\rangle$ with $j\ne0$. To reach $|jj\rangle$ from $|00\rangle$ both holes must move, which takes at least two powers of $H_0$, and so does the return. The first four moments are therefore equal. Since $H_0^2$ contains $2\,\varepsilon\otimes\varepsilon$, $\langle jj|H_0^2|00\rangle=2\varepsilon_{j0}^2$, and

$$\Delta\mu_5=\sum_{j\neq0}(2\varepsilon_{j0}^2)\,U\,(2\varepsilon_{j0}^2)=4U\sum_{j\ne0}\varepsilon_{j0}^4 .$$

For the chain end, which has one neighbour, this is $4\times6\times1^4=24$ eV$^5$, as the program finds.

Equal low moments do not mean equal line shapes. With $U=6$ eV on every site of the chain, the part above the continuum has weight 0.955 and mean energy 12.30 eV, close to the local values of 0.939 and 12.34 eV. It is no longer one sharp state, however, but has an rms spread of 0.30 eV. The pair can hop as a unit: one hole moves, which lowers the energy by $U$, and the other follows. The two possible orders give a second-order amplitude $2t^2/U=0.33$ eV. To leading order this is also the rms spread seen from the end site, because that site has one neighbour.

For this chain the local formula thus gives the mean energy of the atomic-like part within 0.05 eV. It replaces a band of rms spread 0.30 eV by one sharp line, however, so it gives neither the width of that band nor the position of its maximum.

## Calculated quantities

```
Fock test, U = 3.0 eV, 4 sites, max |dG| (1/eV):
  filled band, true one-hole spectrum: 5.8e-15
  filled band, bare levels:            2.010
  two electrons missing from the band: 0.130
One-hole centre e0 = 3.0 eV, hopping t = 1.0 eV
One-hole band: 1.0 to 5.0 eV
Two-hole continuum: 2.0 to 10.0 eV
Core binding energy: 100.0 eV
Chain test: 30 sites, broadening 0.4 eV, max |dG| = 3.4e-06 1/eV
omega (eV), F, D0, D(U=2 eV), D(U=6 eV) (all 1/eV):
  4.0  -0.5162  0.1177  0.0252  0.0054
  6.0  0.0000  0.2702  0.0696  0.0100
  8.0  0.5162  0.1177  0.2148  0.0126
  9.0  0.4610  0.0347  0.6467  0.0098
Continuum part of the line and sum rules:
 U = 0.0 eV: maximum at omega = 6.00 eV, kinetic 94.00 eV
   height 0.2702 1/eV, full width at half max 3.64 eV
   continuum weight 1.0000; whole line: centroid 6.000 eV, variance 2.000 eV^2
 U = 2.0 eV: maximum at omega = 9.07 eV, kinetic 90.93 eV
   height 0.6639 1/eV, full width at half max 0.91 eV
   continuum weight 1.0000; whole line: centroid 8.000 eV, variance 2.000 eV^2
 U = 6.0 eV: maximum at omega = 7.80 eV, kinetic 92.20 eV
   height 0.0127 1/eV, full width at half max 5.07 eV
   continuum weight 0.0610; whole line: centroid 12.000 eV, variance 2.000 eV^2
F at upper edge: 0.3023 1/eV
Critical U: 3.307 eV
Split-off state at U = 6.0 eV: omega_b = 12.343 eV
  distance above continuum: 2.343 eV
  weight Z = 0.9390
  kinetic energy = 87.657 eV
U = 6.0 eV on every chain site, part above continuum:
  weight 0.9552, mean 12.296 eV, rms spread 0.296 eV
  change of fifth moment about 2*e0: 24.00 eV^5
```
